**Static permittivity and visible index of a model hafnium oxide**

The program examines $\kappa=\epsilon_\infty+S$, where $\kappa$ is the static permittivity, $\epsilon_\infty$ its electronic part including vacuum, and $S=(Z^*e)^2/(\epsilon_0VK)$ the lattice part. Here $Z^*$ is the Born charge, $V$ the volume per HfO₂ unit and $K$ the spring constant of one effective mode. The program asserts that energy minimization, time integration of the ionic motion and the causal absorption integral agree with the derived formulas, and that doubling the ionic mass at fixed $K$ leaves $S$ unchanged. It also asserts agreement of the stack capacitance with a discretized Poisson equation, of the inversion-layer formula with a numerical minimization, and of the tunnelling exponent with a direct wave-equation integration to within 5%. For rough typical parameters the output gives $\kappa=18.4$ but $n^2=4.13$ at 600 nm. Using $n^2$ underestimates the capacitance by a factor of 4.5 for the film alone and 2.6 with a 0.7 nm silicon dioxide interlayer. Estimated corrections for the silicon inversion layer and metal screening reduce the latter factor to about 2.0.

## Verification by program

```python
"""
Result under test: the gate permittivity of a polar oxide is
    kappa = eps_inf + S,   S = (Z e)^2 / (eps0 V K),   K = mu w_T^2,
whereas the squared visible index is close to eps_inf alone.
Z: Born charge; V: volume per HfO2 unit; mu: reduced mass of Hf against O2;
w_T: transverse lattice frequency; eps_inf: electronic permittivity;
S: ionic contribution. The one-mode parameters are rough typical values.
The program also tests the gate-stack capacitance and sizes neglected effects.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp, trapezoid, cumulative_trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar

e, eps0, hbar = sc.e, sc.epsilon_0, sc.hbar
nm = 1e-9

# Oxide model inputs
born_charge = 5.0
cell_volume_nm3 = 0.035
wavenumber = 300.0              # cm^-1
eps_inf = 4.0
electronic_energy = 10.0        # eV
electronic_width = 0.1          # eV
damping_ratio = 0.1             # lattice damping / lattice frequency
wavelength_nm = 600.0
mass_hf, mass_o = 178.49, 15.999

volume = cell_volume_nm3 * nm**3
mu = mass_hf * 2 * mass_o / (mass_hf + 2 * mass_o) * sc.atomic_mass
w_t = 2 * np.pi * sc.c * wavenumber * 100
spring = mu * w_t**2
S = (born_charge * e)**2 / (eps0 * volume * spring)
kappa = eps_inf + S
lattice_energy = hbar * w_t / e
photon_energy = sc.h * sc.c / (wavelength_nm * nm * e)


def lattice_term(energy):
    return S * lattice_energy**2 / (
        lattice_energy**2 - energy**2
        - 1j * damping_ratio * lattice_energy * energy)


def permittivity(energy):
    electronic = (eps_inf - 1) * electronic_energy**2 / (
        electronic_energy**2 - energy**2 - 1j * electronic_width * energy)
    return 1 + electronic + lattice_term(energy)


index = np.sqrt(permittivity(photon_energy)).real
n_squared = index**2

# Static response from the energy, with ions clamped or relaxed
test_field = 1e8               # V/m, equal to 1 MV/cm


def energy_mev(u_pm, field):
    u = u_pm * 1e-12
    value = (0.5 * spring * u**2 - born_charge * e * u * field
             - 0.5 * eps0 * volume * (eps_inf - 1) * field**2)
    return value / e * 1000


def relaxed_energy(field):
    return minimize_scalar(lambda u: energy_mev(u, field)).fun


def permittivity_from_energy(function):
    curvature = (function(test_field) + function(-test_field)
                 - 2 * function(0.0)) / test_field**2
    return 1 - curvature * e / 1000 / (eps0 * volume)


kappa_energy = permittivity_from_energy(relaxed_energy)
clamped_energy = permittivity_from_energy(lambda f: energy_mev(0.0, f))
assert abs(kappa_energy / kappa - 1) < 1e-5
assert abs(clamped_energy / eps_inf - 1) < 1e-6


# Ionic response by integrating the equation of motion (pm and fs)
def ionic_response(mass, drive_frequency, end_time):
    drive = born_charge * e * test_field / mass * 1e-18
    stiffness = spring / mass * 1e-30
    damping = damping_ratio * w_t * 1e-15
    w = drive_frequency * 1e-15

    def motion(t, y):
        return [y[1], drive * np.cos(w * t) - stiffness * y[0]
                - damping * y[1]]

    if w == 0:
        times = np.array([end_time])
    else:
        period = 2 * np.pi / w
        times = end_time - np.arange(20 * 64)[::-1] * period / 64
    solution = solve_ivp(motion, (0, end_time), [0.0, 0.0], method="DOP853",
                         t_eval=times, rtol=1e-8, atol=1e-10)
    assert solution.success
    u = solution.y[0]
    in_phase = u[-1] if w == 0 else 2 * np.mean(u * np.cos(w * times))
    return born_charge * e * in_phase * 1e-12 / (
        volume * eps0 * test_field)


step_S = ionic_response(mu, 0.0, 6000.0)
heavy_S = ionic_response(2 * mu, 0.0, 6000.0)
visible_S = ionic_response(mu, photon_energy * e / hbar, 4000.0)
assert abs(step_S / S - 1) < 1e-4
assert abs(heavy_S / S - 1) < 1e-4
assert abs(visible_S / lattice_term(photon_energy).real - 1) < 0.01


# Causal sum of absorption, separated at 1 eV
def absorption(energy):
    return 2 / np.pi * permittivity(energy).imag / energy


infrared_sum = quad(absorption, 1e-8, 1.0, points=[lattice_energy],
                    limit=500)[0]
ultraviolet_sum = quad(absorption, 1.0, 200.0, points=[electronic_energy],
                       limit=500)[0]
# Small tails of each broadened line cross the 1 eV division.
assert abs(infrared_sum / S - 1) < 2e-3
assert abs(ultraviolet_sum / (eps_inf - 1) - 1) < 0.01

# Gate stack inputs
high_nm, inter_nm = 3.0, 0.7
kappa_inter = 3.9
stack_voltage = 0.5
metal_states = 1e22             # states per eV per cm^3
screen_nm = np.sqrt(eps0 / (e * metal_states * 1e6)) / nm


def eot(permittivity_high):
    return inter_nm + high_nm * kappa_inter / permittivity_high


def cap_from_eot(thickness_nm):
    return kappa_inter * eps0 / (thickness_nm * nm)


def poisson_capacitance(permittivity_high, metal=False):
    h = 0.005
    counts = [round(1.0 / h) if metal else 0,
              round(high_nm / h), round(inter_nm / h)]
    cell_eps = np.repeat([1.0, permittivity_high, kappa_inter], counts)
    cell_screen = np.repeat([1 / screen_nm**2, 0.0, 0.0], counts)
    link = cell_eps / h
    onsite = 0.5 * h * (cell_screen[:-1] + cell_screen[1:])
    size = len(onsite)
    bands = np.zeros((3, size))
    bands[0, 1:] = -link[1:-1]
    bands[1] = link[:-1] + link[1:] + onsite
    bands[2, :-1] = -link[1:-1]
    source = onsite.copy()
    source[0] += link[0]
    potential = solve_banded((1, 1), bands, source)
    return eps0 * link[-1] * potential[-1] / nm


metal_eot = kappa_inter * screen_nm
for trial in (kappa, n_squared):
    assert abs(poisson_capacitance(trial) / cap_from_eot(eot(trial)) - 1) < 1e-6
    expected = cap_from_eot(eot(trial) + metal_eot)
    assert abs(poisson_capacitance(trial, True) / expected - 1) < 2e-3

film_c = eps0 * kappa / (high_nm * nm)
film_c_wrong = eps0 * n_squared / (high_nm * nm)
stack_c = cap_from_eot(eot(kappa))
stack_c_wrong = cap_from_eot(eot(n_squared))
charge = stack_c * stack_voltage
field_high = charge / (eps0 * kappa)
field_inter = charge / (eps0 * kappa_inter)

# Silicon inversion layer: one-subband variational function
kappa_si, mass_si = 11.7, 0.916
kinetic_unit = hbar**2 / (2 * sc.m_e * e) / nm**2     # eV nm^2
surface_field = charge / (eps0 * kappa_si) * nm       # V/nm
decay = (33 / 16 * surface_field * mass_si / kinetic_unit)**(1 / 3)
z = np.linspace(0, 30, 6001)


def layer_energies(b):
    psi = z * np.exp(-b * z / 2)
    norm = trapezoid(psi**2, z)
    slope = (1 - b * z / 2) * np.exp(-b * z / 2)
    kinetic = kinetic_unit / mass_si * trapezoid(slope**2, z) / norm
    below = cumulative_trapezoid(psi**2 / norm, z, initial=0)
    hartree = surface_field * trapezoid((1 - below)**2, z)
    return kinetic, hartree


def layer_total(b):
    kinetic, hartree = layer_energies(b)
    return kinetic + hartree / 2


best = minimize_scalar(layer_total, bounds=(0.5, 5), method="bounded")
assert abs(best.x / decay - 1) < 2e-3
depth_nm = 3 / decay
best_psi2 = (z * np.exp(-best.x * z / 2))**2
depth_numeric = trapezoid(z * best_psi2, z) / trapezoid(best_psi2, z)
assert abs(depth_numeric / depth_nm - 1) < 3e-3
subband_energy = sum(layer_energies(decay))
inversion_eot = depth_nm * kappa_inter / kappa_si

# Tunnelling through the tilted two-layer barrier
barrier_inter, barrier_high = 3.1, 1.5               # eV
tunnel_mass_inter, tunnel_mass_high = 0.5, 0.2


def barrier(x):
    if x < inter_nm:
        return (barrier_inter - subband_energy - field_inter * x * nm,
                tunnel_mass_inter)
    drop = (field_inter * inter_nm + field_high * (x - inter_nm)) * nm
    return barrier_high - subband_energy - drop, tunnel_mass_high


def decay_rate(x):
    height, mass = barrier(x)
    return np.sqrt(mass * height / kinetic_unit)


total_nm = inter_nm + high_nm
log_amplitude = quad(decay_rate, 0, total_nm, points=[inter_nm])[0]


def wave_slope(x, y):
    height, mass = barrier(x)
    return [height / kinetic_unit - mass * y[0]**2, mass * y[0]]


end_height, end_mass = barrier(total_nm)
start = -np.sqrt(end_height / (kinetic_unit * end_mass))
wave = solve_ivp(wave_slope, (total_nm, 0), [start, 0.0], max_step=0.005,
                 rtol=1e-8, atol=1e-10)
assert wave.success
# The semiclassical exponent omits slowly varying and interface prefactors.
assert abs(wave.y[1, -1] / log_amplitude - 1) < 0.05
transmission = np.exp(-2 * log_amplitude)
leakage = charge * subband_energy * e / sc.h * transmission
leak_ratio = leakage / stack_voltage / (2 * np.pi * 1e6 * stack_c)

# Other sensitivities
gate_energy = sc.h * 5e9 / e
gate_shift = permittivity(gate_energy).real - kappa
assert abs(gate_shift) < 1e-3
kappa_250 = eps_inf + S * (wavenumber / 250)**2
kappa_350 = eps_inf + S * (wavenumber / 350)**2
soft_change = S * (1 / 0.99**2 - 1) / kappa * 100
extra_eot = inversion_eot + metal_eot
corrected = cap_from_eot(eot(kappa) + extra_eot)
corrected_wrong = cap_from_eot(eot(n_squared) + extra_eot)
breakdown_high, breakdown_inter = 4.0, 10.0           # MV/cm, rough


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Born charge", born_charge, "e")
show("Volume per HfO2", cell_volume_nm3, "nm^3")
show("Reduced mass", mu / sc.atomic_mass, "u")
show("Lattice wavenumber", wavenumber, "cm^-1")
show("Lattice period", 2 * np.pi / w_t * 1e15, "fs")
show("Spring constant", spring, "N/m")
show("Electronic permittivity", eps_inf)
show("Electronic oscillator energy", electronic_energy, "eV")
show("Visible wavelength", wavelength_nm, "nm")
show("Visible period", wavelength_nm * nm / sc.c * 1e15, "fs")
show("Refractive index", index)
show("Index squared", n_squared)
show("Ionic contribution S", S)
show("Static permittivity kappa", kappa)
show("Ionic share of kappa-1", 100 * S / (kappa - 1), "%")
show("kappa from energy minimization", kappa_energy)
show("S from step response", step_S)
show("S with doubled mass, same spring", heavy_S)
show("Ionic term in visible, integrated", visible_S)
show("Infrared absorption sum", infrared_sum)
show("Ultraviolet absorption sum", ultraviolet_sum)
show("Ion displacement at 1 MV/cm",
     born_charge * e * test_field / spring * 1e12, "pm")
show("HfO2 thickness", high_nm, "nm")
show("SiO2 thickness", inter_nm, "nm")
show("SiO2 permittivity", kappa_inter)
show("Film capacitance, kappa", film_c * 100, "uF/cm2")
show("Film capacitance, n squared", film_c_wrong * 100, "uF/cm2")
show("Film capacitance ratio", film_c / film_c_wrong)
show("Stack EOT, kappa", eot(kappa), "nm")
show("Stack EOT, n squared", eot(n_squared), "nm")
show("Stack capacitance, kappa", stack_c * 100, "uF/cm2")
show("Stack capacitance, n squared", stack_c_wrong * 100, "uF/cm2")
show("Stack capacitance ratio", stack_c / stack_c_wrong)
show("Voltage across oxides", stack_voltage, "V")
show("Sheet charge", charge * 100, "uC/cm2")
show("HfO2 field", field_high / 1e8, "MV/cm")
show("SiO2 field", field_inter / 1e8, "MV/cm")
show("Rough HfO2 breakdown field", breakdown_high, "MV/cm")
show("Rough SiO2 breakdown field", breakdown_inter, "MV/cm")
show("Inversion depth", depth_nm, "nm", 3)
show("Inversion added EOT", inversion_eot, "nm", 3)
show("Metal density of states", metal_states, "eV^-1 cm^-3")
show("Metal screening length", screen_nm, "nm", 3)
show("Metal added EOT", metal_eot, "nm", 3)
show("Corrected capacitance, kappa", corrected * 100, "uF/cm2", 3)
show("Corrected capacitance, n squared", corrected_wrong * 100, "uF/cm2", 3)
show("Corrected capacitance ratio", corrected / corrected_wrong, "", 3)
print(f"Tunnel barriers SiO2, HfO2: {barrier_inter}, {barrier_high} eV")
print(f"Tunnel masses SiO2, HfO2: {tunnel_mass_inter}, {tunnel_mass_high} m_e")
show("First subband energy E1", subband_energy, "eV", 3)
show("Tunnelling probability", transmission, "", 1)
show("Leakage estimate", leakage / 1e4, "A/cm2", 1)
show("DC leakage ratio I/(omega C U) at 1 MHz", leak_ratio, "", 1)
show("Shift of real permittivity at 5 GHz", gate_shift, "", 2)
show("kappa change for 1% softer mode", soft_change, "%", 3)
show("kappa for 250 cm^-1 mode", kappa_250, "", 3)
show("kappa for 350 cm^-1 mode", kappa_350, "", 3)
print("verified")
```

Printed output:

```
Born charge: 5 e
Volume per HfO2: 0.035 nm^3
Reduced mass: 27.13 u
Lattice wavenumber: 300 cm^-1
Lattice period: 111.2 fs
Spring constant: 143.9 N/m
Electronic permittivity: 4
Electronic oscillator energy: 10 eV
Visible wavelength: 600 nm
Visible period: 2.001 fs
Refractive index: 2.032
Index squared: 4.129
Ionic contribution S: 14.39
Static permittivity kappa: 18.39
Ionic share of kappa-1: 82.75 %
kappa from energy minimization: 18.39
S from step response: 14.39
S with doubled mass, same spring: 14.39
Ionic term in visible, integrated: -0.004665
Infrared absorption sum: 14.39
Ultraviolet absorption sum: 2.998
Ion displacement at 1 MV/cm: 0.5568 pm
HfO2 thickness: 3 nm
SiO2 thickness: 0.7 nm
SiO2 permittivity: 3.9
Film capacitance, kappa: 5.428 uF/cm2
Film capacitance, n squared: 1.219 uF/cm2
Film capacitance ratio: 4.454
Stack EOT, kappa: 1.336 nm
Stack EOT, n squared: 3.534 nm
Stack capacitance, kappa: 2.584 uF/cm2
Stack capacitance, n squared: 0.9772 uF/cm2
Stack capacitance ratio: 2.645
Voltage across oxides: 0.5 V
Sheet charge: 1.292 uC/cm2
HfO2 field: 0.7935 MV/cm
SiO2 field: 3.742 MV/cm
Rough HfO2 breakdown field: 4 MV/cm
Rough SiO2 breakdown field: 10 MV/cm
Inversion depth: 1.63 nm
Inversion added EOT: 0.545 nm
Metal density of states: 1e+22 eV^-1 cm^-3
Metal screening length: 0.0743 nm
Metal added EOT: 0.29 nm
Corrected capacitance, kappa: 1.59 uF/cm2
Corrected capacitance, n squared: 0.791 uF/cm2
Corrected capacitance ratio: 2.01
Tunnel barriers SiO2, HfO2: 3.1, 1.5 eV
Tunnel masses SiO2, HfO2: 0.5, 0.2 m_e
First subband energy E1: 0.175 eV
Tunnelling probability: 3e-10
Leakage estimate: 0.02 A/cm2
DC leakage ratio I/(omega C U) at 1 MHz: 0.002
Shift of real permittivity at 5 GHz: 4.4e-06
kappa change for 1% softer mode: 1.59 %
kappa for 250 cm^-1 mode: 24.7
kappa for 350 cm^-1 mode: 14.6
verified
```
